# Denuded width for mask nucleation beside an absorbing crystal edge: a numerical check

```python
"""Denuded zone on a mask beside an absorbing crystal edge.
Result under test: if adatoms obey D n'' - n/tau + F = 0 with n(0) = 0 and
nuclei form at the rate J = K n**(i+1), then
    integral of (1 - J/J_far) dx = lam * (1 + 1/2 + ... + 1/(i+1)),
with lam = sqrt(D tau). F: flux, D: diffusion coefficient, tau: desorption
time, i: critical size, m = i+1. Internal units: nm, s, eV.
The cluster ladder and the transport data are rough model parameters."""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import simpson, quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import kv, gamma

# ---------- inputs ----------
T = 900.0
kT = constants.k * T / constants.e
lattice = 0.565                       # GaAs lattice constant, rough, nm
monolayer = 2 / lattice**2            # Ga sites per nm^2 on (001)
atom_volume = lattice**3 / 4          # crystal volume per Ga atom, nm^3
F = 0.1 * monolayer
D = 9e-7 * 1e14                       # nm^2/s
tau = 1e-3
t_grow = 100.0
N0 = 10.0                             # mask sites per nm^2
capture = 4.0                         # assumed capture number; the K1/K0 flux gives
                                      # about one for clusters of a few atoms
i_crit = 5
m = i_crit + 1
gains = {2: 0.20, 3: 0.20, 4: 0.25, 5: 0.25,
         6: 1.2, 7: 1.2, 8: 1.2, 9: 1.2, 10: 1.2}   # binding gain, eV
lam = np.sqrt(D * tau)
n_far = F * tau


def harmonic(p):
    return sum(1 / k for k in range(1, p + 1))


def solve_density(length, cells, k_edge=None, n_edge=0.0):
    """Finite differences; edge at x=0, zero gradient at x=length."""
    x = np.linspace(0, length, cells + 1)
    h = x[1]
    ab = np.zeros((3, cells + 1))
    rhs = np.full(cells + 1, -F)
    ab[0, 2:] = D / h**2
    ab[1, :] = -2 * D / h**2 - 1 / tau
    ab[2, :-1] = D / h**2
    ab[2, -2] = 2 * D / h**2
    if k_edge is None:
        ab[1, 0], ab[0, 1], rhs[0] = 1.0, 0.0, n_edge
    else:
        ab[1, 0] = -D / h - k_edge - h / (2 * tau)
        ab[0, 1] = D / h
        rhs[0] = -F * h / 2 - k_edge * n_edge
    return x, solve_banded((1, 1), ab, rhs)


# ---------- density and widths, perfect edge ----------
x, n = solve_density(30 * lam, 12000)
ratio = n / n[-1]
assert abs(n[-1] / n_far - 1) < 1e-6
assert np.max(np.abs(ratio - (1 - np.exp(-x / lam)))) < 1e-5
table = []
for i in (0, 1, 2, 3, 5, 10):
    p = i + 1
    width_num = simpson(1 - ratio**p, x=x)
    width = lam * harmonic(p)
    half = -lam * np.log(1 - 2 ** (-1 / p))
    half_num = brentq(lambda s: np.interp(s, x, ratio)**p - 0.5, 0, 10 * lam)
    assert abs(width_num / width - 1) < 1e-4
    assert abs(half_num / half - 1) < 1e-4
    large = np.log(p) + np.euler_gamma + 1 / (2 * p)
    assert abs(width_num / lam - large) < 1 / (12 * p**2) + 1e-4
    table.append((i, harmonic(p), width, half))
w = lam * harmonic(m)
x_big, p_big = 12 * lam, 2000
half_big = brentq(lambda s: np.interp(s, x, ratio)**p_big - 0.5, lam, x_big)
assert abs(half_big / lam - (np.log(p_big) - np.log(np.log(2)))) < 2e-3


# ---------- imperfect edge ----------
def width_partial(a, p):
    return lam * sum((1 - (1 - a)**k) / k for k in range(1, p + 1))


for speed, residue in ((0.5, 0.0), (3.0, 0.2), (20.0, 0.1)):
    k_edge = speed * D / lam
    xr, nr = solve_density(30 * lam, 12000, k_edge, residue * n_far)
    a = (1 - residue) * k_edge * lam / (k_edge * lam + D)
    numeric = simpson(1 - (nr / nr[-1])**m, x=xr)
    assert abs(numeric / width_partial(a, m) - 1) < 1e-4
w_residual = width_partial(0.9, m)
w_traps = simpson(1 - 0.9 * ratio**m - 0.1 * ratio, x=x)
assert abs(w_traps / (0.9 * w + 0.1 * lam) - 1) < 1e-4


# ---------- mask stripe between two edges ----------
def stripe_fraction(W):
    """Nucleation in the stripe divided by J_far * W."""
    xs, ns = solve_density(W / 2, 4000)
    exact = 1 - np.cosh((xs - W / 2) / lam) / np.cosh(W / (2 * lam))
    assert np.max(np.abs(ns / n_far - exact)) < 1e-5
    return 2 * simpson((ns / n_far)**m, x=xs) / W


W_wide = 5000.0
assert abs(stripe_fraction(W_wide) - (1 - 2 * w / W_wide)) < 1e-3
W1, W2 = 0.05 * lam, 0.1 * lam
f1, f2 = stripe_fraction(W1), stripe_fraction(W2)
shape = np.sqrt(np.pi) * gamma(m + 1) / (2 * gamma(m + 1.5))
assert abs(f1 / ((W1**2 / (8 * lam**2))**m * shape) - 1) < 0.01
stripe_power = np.log(f2 * W2 / (f1 * W1)) / np.log(W2 / W1)
assert abs(stripe_power - (2 * i_crit + 3)) < 0.02

# ---------- full attachment/detachment chain ----------
mp.mp.dps = 40
last = max(gains)                     # this size is removed as stable


def chain_rate(density):
    """Steady nucleation rate from the linear cluster equations."""
    on = mp.mpf(capture * D) * mp.mpf(density)
    off = {j: capture * D * N0 * mp.exp(-g / kT) for j, g in gains.items()}
    size = last - 2                   # unknown clusters 2 ... last-1
    A, b = mp.zeros(size, size), mp.zeros(size, 1)
    for j in range(2, last):
        r = j - 2
        A[r, r] = -(on + off[j])
        if j > 2:
            A[r, r - 1] = on
        else:
            b[r] = -on * density
        if j < last - 1:
            A[r, r + 1] = off[j + 1]
    c = mp.lu_solve(A, b)
    return float(on * c[size - 1])


E_crit = sum(gains[j] for j in range(2, i_crit + 1))
n_crit = N0 * (n_far / N0)**i_crit * np.exp(E_crit / kT)
J_far = capture * D * n_far * n_crit
J_chain = chain_rate(n_far)
assert abs(J_chain / J_far - 1) < 0.01
powers = []
for s in (1.0, 0.5):
    up, down = chain_rate(1.01 * s * n_far), chain_rate(s * n_far / 1.01)
    powers.append(np.log(up / down) / (2 * np.log(1.01)))
    assert abs(powers[-1] - m) < 0.02
threshold = kT * np.log(N0 / n_far)
assert max(gains[j] for j in range(2, m)) < threshold < gains[m]
u = np.linspace(0, 20, 401)
rates = np.array([0.0] + [chain_rate(n_far * (1 - np.exp(-s))) for s in u[1:]])
w_chain = lam * simpson(1 - rates / J_chain, x=u)
assert abs(w_chain / w - 1) < 0.01
n_switch = N0 * np.exp(-gains[m] / kT)
x_switch = -lam * np.log(1 - n_switch / n_far)
cluster_decay = capture * D * N0 * np.exp(-gains[i_crit] / kT)
smear = np.sqrt(D / cluster_decay)

# ---------- counting nuclei beside an edge ----------
N_far = J_far * t_grow


def G(s, p=m):
    q = 1 - np.exp(-s)
    return s - sum(q**k / k for k in range(1, p + 1))


for s in (0.5, 2.0, 5.0):
    inside = quad(lambda v: np.interp(v * lam, x, ratio)**m, 0, s, limit=200)[0]
    assert abs(inside - G(s)) < 1e-4


def median_clear(L):
    return lam * brentq(lambda s: N_far * L * lam * G(s) - np.log(2), 1e-3, 1e3)


L_test, window, trials = 1e6, 6 * lam, 4000
rng = np.random.default_rng(7)
nearest, estimates = [], []
for _ in range(trials):
    pos = rng.uniform(0, window, rng.poisson(N_far * L_test * window))
    pos = pos[rng.random(pos.size) < np.interp(pos, x, ratio)**m]
    nearest.append(pos.min() if pos.size else window)
    estimates.append(window - pos.size / (N_far * L_test))
clear_share = np.mean(np.array(nearest) > median_clear(L_test))
assert abs(clear_share - 0.5) < 0.03          # sampling error about 0.008
spread = np.sqrt((window - w) / (N_far * L_test))
assert abs(np.mean(estimates) - w) < 0.06 * lam   # sampling plus finite window
assert abs(np.std(estimates) / spread - 1) < 0.05
L_ten = (window - w) / (N_far * (0.1 * w)**2)


# ---------- sizes of neglected effects ----------
def island_growth(_, R):
    r = R[0]
    side = 2 * np.pi * r * F * lam * kv(1, r / lam) / kv(0, r / lam)
    return [atom_volume * (np.pi * r**2 * F + side) / (2 * np.pi * r**2)]


R_island = solve_ivp(island_growth, (0, t_grow), [1.0], method="LSODA",
                     rtol=1e-8, atol=1e-8).y[0, -1]
lost_area = np.pi * R_island**2 + quad(
    lambda r: 2 * np.pi * r * (1 - (1 - kv(0, r / lam)
                                    / kv(0, R_island / lam))**m),
    R_island, 30 * lam, limit=300)[0]
island_loss = N_far * lost_area
edge_flux = D * (-3 * n[0] + 4 * n[1] - n[2]) / (2 * x[1])
assert abs(edge_flux / (F * lam) - 1) < 1e-4
edge_advance = np.sqrt(4 * atom_volume * F * lam * t_grow / np.pi)
hop = 0.3
energy_gap = kT * np.log(4 * lam**2 / hop**2)
lam_hot = hop / 2 * np.exp(energy_gap / (2 * kT * (T + 10) / T))

# ---------- output ----------
print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"GaAs lattice constant (rough) {lattice:.3f} nm")
print(f"flux 0.1 monolayer/s = {F*1e14:.3e} cm^-2 s^-1")
print(f"D {D*1e-14:.1e} cm^2/s, tau {tau*1e3:.1f} ms, time {t_grow:.0f} s")
print(f"mask sites N0 {N0*1e14:.1e} cm^-2, capture number {capture:.0f}")
print(f"diffusion length {lam:.1f} nm")
print(f"far adatom density {n_far*1e14:.3e} cm^-2")
print("i, H(i+1), equivalent width nm, half-rate distance nm:")
for row in table:
    print(f"  {row[0]:2d}  {row[1]:.4f}  {row[2]:.1f}  {row[3]:.1f}")
print("binding gains eV, sizes 2-6:", [gains[j] for j in range(2, 7)])
print(f"critical size {i_crit}, cluster energy {E_crit:.2f} eV")
print(f"threshold kT ln(N0/n) {threshold:.3f} eV")
print(f"far nucleation rate, formula {J_far*1e14:.3e} cm^-2 s^-1")
print(f"far nucleation rate, full chain {J_chain*1e14:.3e} cm^-2 s^-1")
print(f"chain power at n_far {powers[0]:.3f}, at half n_far {powers[1]:.3f}")
print(f"width: formula {w:.1f} nm, full chain {w_chain:.1f} nm")
print(f"far nucleus density {N_far*1e14:.3e} cm^-2 = {N_far*1e6:.4f} um^-2")
for W in (600.0, 1500.0, 5000.0):
    print(f"stripe {W:.0f} nm: nucleation fraction {stripe_fraction(W):.3e},"
          f" wide estimate {1-2*w/W:.4f}")
print(f"narrow-stripe power of W at fixed i {stripe_power:.3f}")
for L in (1e5, 1e6):
    print(f"median clear strip, edge {L/1e3:.0f} um: {median_clear(L):.0f} nm")
print(f"random trials: share clear beyond median {clear_share:.3f}")
print(f"random trials: mean width {np.mean(estimates):.1f} nm,"
      f" s.d. {np.std(estimates):.1f} nm (formula {spread:.1f} nm)")
print(f"count window {window:.0f} nm, edge for 10% s.d. {L_ten/1e6:.2f} mm")
print(f"width with 10% residual edge density {w_residual:.1f} nm")
print(f"width with 10% of far nucleation at mostly empty traps {w_traps:.1f} nm")
print(f"oldest island radius {R_island:.1f} nm")
print(f"area lost per oldest island {lost_area*1e-6:.3f} um^2")
print(f"upper share of mask lost to islands {100*island_loss:.2f} %")
print(f"edge advance from mask supply, quarter-round rim {edge_advance:.1f} nm"
      f" = {100*edge_advance/w:.1f} % of width")
print(f"critical size changes within {x_switch:.2f} nm of edge")
print(f"diffusion during critical-cluster life {smear:.2f} nm")
print(f"start-up time / growth time {tau/t_grow:.1e}")
print(f"desorption minus diffusion energy {energy_gap:.3f} eV (hop {hop} nm)")
print(f"change of width for +10 K {100*(lam_hot/lam-1):.1f} %")
print("tests ok")
```

It prints:

```
temperature 900 K, kT 0.07756 eV
GaAs lattice constant (rough) 0.565 nm
flux 0.1 monolayer/s = 6.265e+13 cm^-2 s^-1
D 9.0e-07 cm^2/s, tau 1.0 ms, time 100 s
mask sites N0 1.0e+15 cm^-2, capture number 4
diffusion length 300.0 nm
far adatom density 6.265e+10 cm^-2
i, H(i+1), equivalent width nm, half-rate distance nm:
   0  1.0000  300.0  207.9
   1  1.5000  450.0  368.4
   2  1.8333  550.0  473.5
   3  2.0833  625.0  551.5
   5  2.4500  735.0  664.6
  10  3.0199  906.0  838.7
binding gains eV, sizes 2-6: [0.2, 0.2, 0.25, 0.25, 1.2]
critical size 5, cluster energy 0.90 eV
threshold kT ln(N0/n) 0.751 eV
far nucleation rate, formula 2.386e+04 cm^-2 s^-1
far nucleation rate, full chain 2.375e+04 cm^-2 s^-1
chain power at n_far 6.001, at half n_far 6.005
width: formula 735.0 nm, full chain 735.1 nm
far nucleus density 2.386e+06 cm^-2 = 0.0239 um^-2
stripe 600 nm: nucleation fraction 6.695e-04, wide estimate -1.4500
stripe 1500 nm: nucleation fraction 1.402e-01, wide estimate 0.0200
stripe 5000 nm: nucleation fraction 7.060e-01, wide estimate 0.7060
narrow-stripe power of W at fixed i 12.993
median clear strip, edge 100 um: 955 nm
median clear strip, edge 1000 um: 471 nm
random trials: share clear beyond median 0.496
random trials: mean width 731.7 nm, s.d. 207.5 nm (formula 211.3 nm)
count window 1800 nm, edge for 10% s.d. 8.26 mm
width with 10% residual edge density 703.4 nm
width with 10% of far nucleation at mostly empty traps 691.5 nm
oldest island radius 73.9 nm
area lost per oldest island 1.317 um^2
upper share of mask lost to islands 3.14 %
edge advance from mask supply, quarter-round rim 32.8 nm = 4.5 % of width
critical size changes within 0.91 nm of edge
diffusion during critical-cluster life 0.79 nm
start-up time / growth time 1.0e-05
desorption minus diffusion energy 1.179 eV (hop 0.3 nm)
change of width for +10 K -8.0 %
tests ok
```
